# Saha balance of tin ions: chemical potentials, bound states and spin: verification in Python

```python
# Saha law under test, in atomic units:
#   n[z+1] n_e / n[z] = (2/lam^3) (U[z+1]/U[z]) exp(-I[z]/kT), lam = sqrt(2 pi/kT)
# n[z]: density of ions of charge z; n_e: free-electron density; I[z]: ionization
# energy; U[z]: bound-state sum measured from the reference state of that ion;
# the factor 2 is the spin degeneracy of a free electron.
# Tin ions: configuration-average Hartree-Fock, 28-electron core potential,
# shells 4s, 4p, 4d, 4f labelled by l = 0, 1, 2, 3.
import itertools
from math import comb
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import gammaln
from pyscf import gto, scf, lib

lib.num_threads(1)
EV = sc.physical_constants['Hartree energy in eV'][0]
BOHR = sc.physical_constants['atomic unit of length'][0]
ANG = BOHR * 1e10
PER_CM3 = 1.0 / (BOHR * 100)**3
C_LIGHT = 1.0 / sc.fine_structure
CAPACITY = np.array([2, 6, 10, 14])


def build_tables(exponents):
    """Radial one- and two-electron tables for spherical shells."""
    basis = [[l, [float(x), 1.0]] for l in exponents for x in exponents[l]]
    mol = gto.M(atom='Sn 0 0 0', basis={'Sn': basis}, ecp={'Sn': 'def2-tzvp'},
                charge=4, spin=0, verbose=0)
    angular = [mol.bas_angular(i) for i in range(mol.nbas)]
    loc = mol.ao_loc_nr()
    overlap, hcore = mol.intor('int1e_ovlp'), scf.hf.get_hcore(mol)
    tab = {'mol': mol, 'S': {}, 'h': {}, 'W': {}, 'ls': list(exponents)}
    span = {}
    for l in exponents:
        first = angular.index(l)
        last = first + len(exponents[l])
        span[l] = (first, last)
        pick = slice(loc[first], loc[last], 2*l + 1)
        tab['S'][l], tab['h'][l] = overlap[pick, pick], hcore[pick, pick]
    for a in exponents:
        for b in exponents:
            if b < a:
                continue
            na, nb, ma, mb = len(exponents[a]), len(exponents[b]), 2*a+1, 2*b+1
            direct = mol.intor('int2e', shls_slice=span[a]+span[a]+span[b]+span[b])
            direct = direct.reshape(na, ma, na, ma, nb, mb, nb, mb)
            if a == b:
                swapped = direct
            else:
                swapped = mol.intor('int2e', shls_slice=span[a]+span[b]+span[a]+span[b])
                swapped = swapped.reshape(na, ma, nb, mb, na, ma, nb, mb)
            total = (2*np.einsum('imjmkplp->ijkl', direct)
                     - np.einsum('imkpjmlp->ijkl', swapped))
            tab['W'][a, b] = total / ma
            tab['W'][b, a] = total.transpose(2, 3, 0, 1) / mb
            if a == b == 2:
                tab['dd'] = direct
    return tab


def shell_potential(tab, a, b, orb):
    """Potential on an electron of shell a from a completely filled shell b."""
    w = tab['W'][a, b]
    n, m = w.shape[0], w.shape[2]
    return (w.reshape(n*n, m*m) @ np.outer(orb[b], orb[b]).ravel()).reshape(n, n)


def solve_ion(tab, occupation):
    """Self-consistent configuration average; returns energy, h and pair tables."""
    ls = tab['ls']
    occ = np.array(occupation, float)
    orb = {l: eigh(tab['h'][l], tab['S'][l])[1][:, 0] for l in ls}
    old = None
    for _ in range(400):
        fock = {}
        for a in ls:
            seen = occ.copy()
            if occ[a] == 0:      # an empty shell sees the ion with one electron removed
                seen[np.flatnonzero(occ)[-1]] -= 1
            fock[a] = tab['h'][a].copy()
            for b in ls:
                weight = seen[b] / CAPACITY[b]
                if a == b:
                    weight = max(occ[a] - 1, 0) / (CAPACITY[a] - 1)
                if weight:
                    fock[a] += weight * shell_potential(tab, a, b, orb)
        change = 1.0
        if old is not None:
            change = max(np.abs(fock[l] - old[l]).max() for l in ls)
            fock = {l: 0.7*fock[l] + 0.3*old[l] for l in ls}
        orb = {l: eigh(fock[l], tab['S'][l])[1][:, 0] for l in ls}
        old = fock
        if change < 1e-8:
            break
    assert change < 1e-8, "orbitals did not converge"
    one = np.array([orb[l] @ tab['h'][l] @ orb[l] for l in ls])
    pair = np.array([[orb[a] @ shell_potential(tab, a, b, orb) @ orb[a]
                      / (CAPACITY[b] - (a == b)) for b in ls] for a in ls])
    ion = {'occ': occ, 'one': one, 'pair': pair, 'orb': orb}
    ion['E'] = average_energy(ion, occ)
    return ion


def average_energy(ion, occ):
    occ = np.asarray(occ, float)
    return (occ @ ion['one'] + 0.5*occ @ ion['pair'] @ occ
            - 0.5*occ @ np.diag(ion['pair']))


def d_shell_levels(n_electrons, integrals):
    """All eigenvalues of the electron repulsion within d^n, by determinants."""
    dets = [s for s in range(1024) if bin(s).count('1') == n_electrons]
    where = {s: i for i, s in enumerate(dets)}
    move = np.zeros((5, 5, len(dets), len(dets)))
    for col, det in enumerate(dets):
        for i, j, spin in itertools.product(range(5), range(5), range(2)):
            source, target = 2*j + spin, 2*i + spin
            if not det >> source & 1:
                continue
            mid = det ^ (1 << source)
            if mid >> target & 1:
                continue
            swaps = (bin(det & ((1 << source) - 1)).count('1')
                     + bin(mid & ((1 << target) - 1)).count('1'))
            move[i, j, where[mid | (1 << target)], col] += (-1)**swaps
    ham = -0.5*np.tensordot(np.einsum('ijjl->il', integrals), move, axes=2)
    for i, j in itertools.product(range(5), range(5)):
        ham += 0.5*move[i, j] @ np.tensordot(integrals[i, j], move, axes=2)
    return np.linalg.eigvalsh(ham)


# ---- tin ions ----
even = 0.15 * 2.0**np.arange(9)
tables = build_tables({0: even, 1: even, 2: even, 3: 0.2 * 2.1**np.arange(6)})
other = 0.2 * 2.2**np.arange(8)
check_tables = build_tables({0: other, 1: other, 2: other})


def ground_occupation(z):
    left, occ = 22 - z, []
    for cap in CAPACITY:
        occ.append(min(left, int(cap)))
        left -= occ[-1]
    return occ


ions = {z: solve_ion(tables, ground_occupation(z)) for z in range(5, 17)}
charges = np.arange(5, 16)
ionize = {z: ions[z+1]['E'] - ions[z]['E'] for z in charges}

# closed-shell Sn4+ against an independent molecular-type calculation
CAPACITY_FULL = CAPACITY
CAPACITY = CAPACITY_FULL[:3]
closed = solve_ion(check_tables, [2, 6, 10])
reference = scf.RHF(check_tables['mol'])
reference.conv_tol = 1e-10
reference_energy = reference.kernel()
assert reference.converged and abs(closed['E'] - reference_energy) < 1e-6
# ionization energy in a different basis
I10_other = (solve_ion(check_tables, [2, 6, 3])['E']
             - solve_ion(check_tables, [2, 6, 4])['E'])
CAPACITY = CAPACITY_FULL
assert abs(I10_other - ionize[10]) * EV < 0.3

# ---- bound-state sums over 4s,4p,4d,4f configurations below threshold ----
configurations = {}
for z in charges:
    rows = []
    for s, p, d in itertools.product(range(3), range(7), range(11)):
        f = 22 - z - s - p - d
        if 0 <= f <= 14:
            excitation = average_energy(ions[z], [s, p, d, f]) - ions[z]['E']
            if excitation < ionize[z]:
                rows.append((comb(2, s)*comb(6, p)*comb(10, d)*comb(14, f), excitation))
    configurations[z] = np.array(rows, float)
    assert configurations[z][:, 1].min() > -1e-9   # the reference is the lowest


def bound_sum(z, kT):
    g, e = configurations[z].T
    weights = g * np.exp(-e / kT)
    return weights.sum(), (weights @ e) / weights.sum()


def wavelength(kT):
    return np.sqrt(2*np.pi / kT)


def saha_ratio(z, kT, ne, lowering=0.0):
    return (2/(ne*wavelength(kT)**3) * bound_sum(z+1, kT)[0]/bound_sum(z, kT)[0]
            * np.exp(-(ionize[z] - lowering)/kT))


def fractions(kT, ne, lowering=None):
    logs = [0.0]
    for z in charges[:-1]:
        shift = 0.0 if lowering is None else lowering[z]
        logs.append(logs[-1] + np.log(saha_ratio(z, kT, ne, shift)))
    w = np.exp(np.array(logs) - max(logs))
    return w / w.sum()


kT_eV, ne_cm3 = 25.0, 1e20
kT, ne = kT_eV/EV, ne_cm3/PER_CM3
lam = wavelength(kT)
share = fractions(kT, ne)
mean_charge = share @ charges
assert share[0] < 0.01 and share[-1] < 0.01   # the ladder is long enough
ratio = saha_ratio(10, kT, ne)

# ---- explicit canonical sum: closed box with Sn10+, Sn11+, Sn12+ and electrons ----
n_ions = 120
volume = n_ions * 11 / ne
side = volume**(1/3)
modes = np.arange(-4000, 4001)
electron_states = 2*np.exp(-(2*np.pi*modes/side)**2 / (2*kT)).sum()**3
assert abs(electron_states * lam**3 / (2*volume) - 1) < 1e-9
n11, n12 = np.meshgrid(np.arange(n_ions+1), np.arange(n_ions+1), indexing='ij')
allowed = n11 + n12 <= n_ions
n11, n12 = n11[allowed], n12[allowed]
n10, n_free = n_ions - n11 - n12, 10*n_ions + n11 + 2*n12
log_u = {z: np.log(bound_sum(z, kT)[0]) for z in (10, 11, 12)}
log_weight = (n10*log_u[10] + n11*(log_u[11] - ionize[10]/kT)
              + n12*(log_u[12] - (ionize[10] + ionize[11])/kT)
              + n_free*np.log(electron_states)
              - gammaln(n10+1) - gammaln(n11+1) - gammaln(n12+1) - gammaln(n_free+1))
weight = np.exp(log_weight - log_weight.max())
weight /= weight.sum()
mean10, mean11, mean12, mean_free = (weight @ x for x in (n10, n11, n12, n_free))
box_density = mean_free / volume
box_errors = [mean11/mean10/saha_ratio(10, kT, box_density) - 1,
              mean12/mean11/saha_ratio(11, kT, box_density) - 1]
assert max(map(abs, box_errors)) < 5e-3   # finite-number fluctuations remain

# ---- temperature slope at fixed electron density ----
step = 1e-4
slope_numeric = (np.log(saha_ratio(10, kT*np.exp(step), ne))
                 - np.log(saha_ratio(10, kT*np.exp(-step), ne))) / (2*step)
slope = 1.5 + (ionize[10] + bound_sum(11, kT)[1] - bound_sum(10, kT)[1]) / kT
assert abs(slope_numeric - slope) < 1e-5

# ---- level-resolved ground configurations ----
level_sum, lowest, ground_g, spread = {}, {}, {}, {}
for z, n_d in ((10, 4), (11, 3)):
    c = ions[z]['orb'][2]
    rep = np.tensordot(c, tables['dd'], axes=(0, 0))
    for axis in (1, 2, 3):
        rep = np.tensordot(c, rep, axes=(0, axis))
    levels = d_shell_levels(n_d, rep)
    assert abs(levels.mean() - n_d*(n_d-1)/2*ions[z]['pair'][2, 2]) < 1e-7
    lowest[z] = ions[z]['E'] + levels[0] - levels.mean()
    level_sum[z] = np.exp(-(levels - levels[0])/kT).sum()
    ground_g[z] = int((levels - levels[0] < 1e-6).sum())
    spread[z] = levels.std()
assert ground_g == {10: 25, 11: 28}   # 5D and 4F terms
I_ground = lowest[11] - lowest[10]
front = 2/(ne*lam**3)
ratio_levels = front*level_sum[11]/level_sum[10]*np.exp(-I_ground/kT)
ratio_average = front*comb(10, 3)/comb(10, 4)*np.exp(-ionize[10]/kT)
ratio_ground_terms = front*ground_g[11]/ground_g[10]*np.exp(-I_ground/kT)
assert abs(ratio_levels/ratio_average - 1) < 0.05

# ---- orbital relaxation of the two lowest kinds of excitation in Sn10+ ----
frozen, relaxed = {}, {}
for name, occ in (('4p-4d', [2, 5, 5, 0]), ('4d-4f', [2, 6, 3, 1])):
    frozen[name] = average_energy(ions[10], occ) - ions[10]['E']
    relaxed[name] = solve_ion(tables, occ)['E'] - ions[10]['E']
    assert relaxed[name] <= frozen[name] + 1e-8

# ---- electron degeneracy ----
fugacity = 0.1
filling = 2/np.sqrt(np.pi)*quad(lambda t: 2*t*t/(np.exp(t*t)/fugacity + 1), 0, 8)[0]
assert abs(filling/fugacity - (1 - filling/2**1.5)) < filling**2
degeneracy_change = -(ne*lam**3/2) / 2**1.5

# ---- Coulomb coupling: derivative of excess free energy on ionization ----
attraction = -quad(lambda r: 3*r, 0, 1)[0]
repulsion = quad(lambda r: r**3 * 3*r, 0, 1)[0]
sphere_coefficient = attraction + repulsion
assert abs(sphere_coefficient + 0.9) < 1e-10
ion_density = share * ne / mean_charge


def debye_free_energy(ion_n, electron_n):
    kappa = np.sqrt(4*np.pi*(ion_n @ charges**2 + electron_n)/kT)
    return -kT*kappa**3/(12*np.pi)


def sphere_free_energy(ion_n, electron_n):
    return (sphere_coefficient * (ion_n @ charges**(5/3))
            * (4*np.pi*electron_n/3)**(1/3))


def lowering_of(free_energy, z):
    delta = 1e-4*ne
    change = np.zeros(len(charges))
    change[z - charges[0]], change[z + 1 - charges[0]] = -delta, delta
    return -(free_energy(ion_density + change, ne + delta)
             - free_energy(ion_density - change, ne - delta)) / (2*delta)


debye = {z: lowering_of(debye_free_energy, z) for z in charges[:-1]}
sphere = {z: lowering_of(sphere_free_energy, z) for z in charges[:-1]}
debye_length = 1/np.sqrt(4*np.pi*(ion_density @ charges**2 + ne)/kT)
assert abs(debye[10]*debye_length/11 - 1) < 1e-5
ion_radius = (3/(4*np.pi*ion_density.sum()))**(1/3)
coupling = mean_charge**2/(ion_radius*kT)
mean_sphere = fractions(kT, ne, sphere) @ charges
mean_debye = fractions(kT, ne, debye) @ charges


# ---- Rydberg states outside the n = 4 shells, hydrogenic energies ----
def rydberg_sum(z, n_max):
    n = np.arange(5, n_max + 1)
    core = comb(10, 22 - z - 8 - 1)
    return core*(2*n**2*np.exp(-(ionize[z] - (z+1)**2/(2*n**2))/kT)).sum()


assert abs(rydberg_sum(10, 2000)/rydberg_sum(10, 1000) - 8) < 0.1
n_cut = {z: int((z+1)/np.sqrt(2*sphere[z])) for z in (10, 11)}
extra = {z: rydberg_sum(z, n_cut[z])/bound_sum(z, kT)[0] for z in (10, 11)}
rydberg_factor = (1 + extra[11])/(1 + extra[10])

# ---- equilibrium density scale for 13.5 nm emission ----
line_nm, gaunt = 13.5, 0.2
photon_eV = sc.h*sc.c/(line_nm*1e-9)/sc.e
gap = photon_eV/EV


def excitation_integrand(energy):   # per unit oscillator strength
    cross = 2*np.pi**2/np.sqrt(3)*gaunt/(energy*gap)
    maxwell = 2/np.sqrt(np.pi)*kT**-1.5*np.sqrt(energy)*np.exp(-energy/kT)
    return cross*np.sqrt(2*energy)*maxwell


downward = quad(excitation_integrand, gap, gap + 50*kT, epsabs=0)[0]*np.exp(gap/kT)
critical_numeric = 2*gap**2/C_LIGHT**3/downward
critical = np.sqrt(3)*gap**3*np.sqrt(kT)/(2*np.sqrt(2)*np.pi**1.5*gaunt*C_LIGHT**3)
assert abs(critical_numeric/critical - 1) < 1e-6
laser_nm = 1064.0
laser_energy = sc.h*sc.c/(laser_nm*1e-9)/sc.e/EV
laser_critical = laser_energy**2/(4*np.pi)

# ---- output ----
print(f"electron temperature kT = {kT_eV:.1f} eV = {kT_eV*sc.e/sc.k:.3e} K")
print(f"electron density = {ne_cm3:.2e} cm^-3")
print(f"critical density at {laser_nm:.0f} nm = {laser_critical*PER_CM3:.2e} cm^-3")
print(f"thermal wavelength = {lam*ANG:.4f} angstrom")
print(f"n_e lam^3 = {ne*lam**3:.3e}; 2/(n_e lam^3) = {front:.1f}")
print("charge z | I (eV) | ground-configuration states | U | fraction")
for z, x in zip(charges, share):
    g0 = np.prod([comb(int(N), int(k)) for N, k in zip(CAPACITY, ions[z]['occ'])])
    print(f"{z:2d} | {ionize[z]*EV:.2f} | {g0} | {bound_sum(z, kT)[0]:.1f} | {x:.5f}")
print(f"mean charge = {mean_charge:.3f}")
print(f"Sn11+/Sn10+: exp(-I/kT) = {np.exp(-ionize[10]/kT):.4e}")
print(f"Sn11+/Sn10+: U ratio = {bound_sum(11,kT)[0]/bound_sum(10,kT)[0]:.4f}")
print(f"Sn11+/Sn10+: density ratio = {ratio:.4f}")
print(f"d ln(ratio)/d ln T at fixed n_e = {slope:.3f}")
print(f"canonical sum, {n_ions} ions: relative differences = "
      f"{box_errors[0]:.1e}, {box_errors[1]:.1e}")
print(f"I of Sn10+ in second basis = {I10_other*EV:.2f} eV")
print(f"I of Sn10+ between ground terms = {I_ground*EV:.2f} eV")
print(f"rms level spread: 4d4 = {spread[10]*EV:.2f} eV, 4d3 = {spread[11]*EV:.2f} eV")
print(f"level sums: Sn10+ = {level_sum[10]:.2f}, Sn11+ = {level_sum[11]:.2f}")
print(f"ground-term states: Sn10+ = {ground_g[10]}, Sn11+ = {ground_g[11]}")
print(f"ratio, ground configurations, all levels = {ratio_levels:.4f}")
print(f"ratio, ground configurations, averages = {ratio_average:.4f}")
print(f"ratio, ground terms only = {ratio_ground_terms:.4f}")
for name in frozen:
    print(f"Sn10+ {name} excitation: frozen = {frozen[name]*EV:.2f} eV, "
          f"relaxed = {relaxed[name]*EV:.2f} eV")
print(f"Fermi correction to ratio = {degeneracy_change:.2e} (relative)")
print(f"Debye length = {debye_length*ANG:.2f} angstrom")
print(f"ion-sphere radius = {ion_radius*ANG:.2f} angstrom; ion coupling = {coupling:.2f}")
print(f"lowering of I, Sn10+: Debye = {debye[10]*EV:.2f} eV, "
      f"ion sphere = {sphere[10]*EV:.2f} eV")
print(f"ratio factor from lowering: Debye = {np.exp(debye[10]/kT):.3f}, "
      f"ion sphere = {np.exp(sphere[10]/kT):.3f}")
print(f"mean charge with lowering: Debye = {mean_debye:.3f}, ion sphere = {mean_sphere:.3f}")
print(f"Rydberg cut-off n: Sn10+ = {n_cut[10]}, Sn11+ = {n_cut[11]}")
print(f"Rydberg addition to U: Sn10+ = {extra[10]:.3f}, Sn11+ = {extra[11]:.3f} (relative)")
print(f"ratio factor from Rydberg states = {rydberg_factor:.3f}")
print(f"ratio factor from a 2 eV lower I = {np.exp(2/kT_eV):.3f}")
print(f"photon energy at {line_nm:.1f} nm = {photon_eV:.2f} eV; Gaunt factor = {gaunt:.1f}")
print(f"density where collisions equal emission = {critical*PER_CM3:.2e} cm^-3")
print(f"two-level population / Boltzmann value, thin plasma, weak excitation = "
      f"{1/(1 + critical/ne):.3f}")
print("all assertions hold")
```

Output:

```
electron temperature kT = 25.0 eV = 2.901e+05 K
electron density = 1.00e+20 cm^-3
critical density at 1064 nm = 9.85e+20 cm^-3
thermal wavelength = 1.3839 angstrom
n_e lam^3 = 2.650e-04; 2/(n_e lam^3) = 7546.4
charge z | I (eV) | ground-configuration states | U | fraction
 5 | 95.26 | 10 | 66.7 | 0.00000
 6 | 115.87 | 45 | 169.5 | 0.00000
 7 | 137.37 | 120 | 313.3 | 0.00014
 8 | 159.73 | 210 | 533.0 | 0.00717
 9 | 182.91 | 252 | 533.5 | 0.09092
10 | 206.87 | 210 | 415.9 | 0.35548
11 | 231.59 | 120 | 248.7 | 0.40880
12 | 257.04 | 45 | 108.1 | 0.12718
13 | 283.21 | 10 | 33.3 | 0.01012
14 | 382.75 | 1 | 7.1 | 0.00020
15 | 410.97 | 6 | 18.0 | 0.00000
mean charge = 10.589
Sn11+/Sn10+: exp(-I/kT) = 2.5488e-04
Sn11+/Sn10+: U ratio = 0.5979
Sn11+/Sn10+: density ratio = 1.1500
d ln(ratio)/d ln T at fixed n_e = 9.961
canonical sum, 120 ions: relative differences = -1.8e-04, -9.2e-04
I of Sn10+ in second basis = 206.89 eV
I of Sn10+ between ground terms = 208.87 eV
rms level spread: 4d4 = 3.62 eV, 4d3 = 3.10 eV
level sums: Sn10+ = 167.40, Sn11+ = 103.35
ground-term states: Sn10+ = 25, Sn11+ = 28
ratio, ground configurations, all levels = 1.0962
ratio, ground configurations, averages = 1.0991
ratio, ground terms only = 1.9885
Sn10+ 4p-4d excitation: frozen = 74.42 eV, relaxed = 74.42 eV
Sn10+ 4d-4f excitation: frozen = 79.43 eV, relaxed = 79.38 eV
Fermi correction to ratio = -4.69e-05 (relative)
Debye length = 10.88 angstrom
ion-sphere radius = 29.35 angstrom; ion coupling = 2.20
lowering of I, Sn10+: Debye = 14.55 eV, ion sphere = 9.31 eV
ratio factor from lowering: Debye = 1.790, ion sphere = 1.451
mean charge with lowering: Debye = 11.063, ion sphere = 10.885
Rydberg cut-off n: Sn10+ = 13, Sn11+ = 14
Rydberg addition to U: Sn10+ = 0.294, Sn11+ = 0.097 (relative)
ratio factor from Rydberg states = 0.848
ratio factor from a 2 eV lower I = 1.083
photon energy at 13.5 nm = 91.84 eV; Gaunt factor = 0.2
density where collisions equal emission = 5.31e+19 cm^-3
two-level population / Boltzmann value, thin plasma, weak excitation = 0.653
all assertions hold
```
